# Electron accumulation and donor depletion at charged walls in n-type ferroelectrics: test program

```python
"""Charged 180-degree walls in an n-type uniaxial ferroelectric.

Result under test: a wall with bound charge +2D (head-to-head, HH) or -2D
(tail-to-tail, TT) needs the pressure D^2/(2 eps) on each side:
    D^2/(2 eps) = change of electron and hole pressure - N_D * phi_wall.
Electrons supply it at small bending (HH); fixed donors need large bending
(TT), up to hole inversion. Mean distance of screening charge from the wall
is eps*|phi_wall|/D.

D = P0 sin(tilt), eps = permittivity along the wall normal, N_D = donor
density, phi = potential (zero in the domains). Internal units: nm, V, e, eV.
The independent road is a finite-volume solution of Poisson's equation.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.interpolate import CubicSpline
from scipy.linalg import eigh_tridiagonal, solve_banded
from scipy.optimize import brentq
from scipy.special import ai_zeros, expit, gamma

# Rough round inputs, regime of donor-doped lithium niobate
temperature = 300.0            # K
polarization_uC = 70.0         # uC/cm2
gap = 4.0                      # eV
eps_across, eps_polar = 80.0, 30.0
donors = 1.0e18 * 1e-21        # nm^-3
mass_e, mass_h = 1.0, 2.0      # free-electron masses
wall_thickness = 1.0           # nm, tanh length used only for sizing
lifetime = 1.0e-9              # s, assumed, used only for sizing

kT = const.k * temperature / const.e
eps0 = const.epsilon_0 / const.e * 1e-9
hbar2_2m = const.hbar**2 / (2 * const.m_e) / const.e * 1e18
P0 = polarization_uC * 0.01 / const.e * 1e-18
to_uC = const.e * 1e18 * 100


def band_density(mass):
    return 2 * (mass * kT / (4 * np.pi * hbar2_2m))**1.5


Nc, Nv = band_density(mass_e), band_density(mass_h)


def fermi_integral(order, eta):
    """Normalized Fermi-Dirac integral; half-integer order, t = s^2."""
    ds = 0.02
    s = np.arange(ds, 21.5, ds)
    eta = np.asarray(eta, dtype=float)
    terms = s**(2 * order + 1) * expit(eta[..., None] - s**2)
    return 2 * ds * terms.sum(axis=-1) / gamma(order + 1)


for order in (0.5, 1.5):
    direct = quad(lambda t: t**order * expit(2.0 - t), 0, 60,
                  epsabs=1e-11, limit=200)[0] / gamma(order + 1)
    assert abs(fermi_integral(order, 2.0) / direct - 1) < 1e-7

eta_grid = np.arange(-30.0, 400.05, 0.1)
log_fermi = CubicSpline(eta_grid, np.log(fermi_integral(0.5, eta_grid)))
log_fermi_slope = log_fermi.derivative()


def filling(eta):
    """Order-1/2 integral and its derivative, fast version."""
    inside = np.clip(eta, -30.0, 400.0)
    value = np.exp(np.where(eta < -30, eta, log_fermi(inside)))
    return value, value * np.where(eta < -30, 1.0, log_fermi_slope(inside))


# Fermi level from neutrality of the domains (hole density negligible there)
eta_n = brentq(lambda y: Nc * float(fermi_integral(0.5, y)) - donors, -25, 25)
eta_p = -gap / kT - eta_n
assert Nv * np.exp(eta_p) < 1e-12 * donors


def permittivity(tilt):
    return eps0 * (eps_across * np.cos(tilt)**2 + eps_polar * np.sin(tilt)**2)


def displacement(tilt):
    return P0 * np.sin(tilt)


def bending_from_pressure(sign, tilt):
    """|phi| at the wall from the pressure balance; sign +1 HH, -1 TT."""
    target = displacement(tilt)**2 / (2 * permittivity(tilt))

    def imbalance(size):
        phi = sign * size
        electrons = Nc * (fermi_integral(1.5, eta_n + phi / kT)
                          - fermi_integral(1.5, eta_n))
        holes = Nv * (fermi_integral(1.5, eta_p - phi / kT)
                      - fermi_integral(1.5, eta_p))
        return float(kT * (electrons + holes) - donors * phi - target)
    return brentq(imbalance, 0.0, 8.0)


# Graded two-sided grid, finest at the wall
half = 600.0 * np.sinh(7 * np.linspace(0, 1, 2001)) / np.sinh(7)
x_all = np.concatenate((-half[:0:-1], half))
spacing = np.diff(x_all)
faces = 0.5 * (x_all[1:] + x_all[:-1])
cells = np.diff(faces)
x = x_all[1:-1]
centre = len(x) // 2
assert x[centre] == 0.0


def carriers(phi):
    fn, dfn = filling(eta_n + phi / kT)
    fp, dfp = filling(eta_p - phi / kT)
    return Nc * fn, Nv * fp, -(Nc * dfn + Nv * dfp) / kT


def solve_poisson(sign, tilt, thickness=0.0):
    """Damped Newton solution; bound charge comes from -dP/dx."""
    eps = permittivity(tilt)
    profile = np.sign(faces) if thickness == 0 else np.tanh(faces / thickness)
    bound = sign * displacement(tilt) * np.diff(profile)

    def residual(phi):
        flux = eps * np.diff(np.concatenate(([0.0], phi, [0.0]))) / spacing
        n, p, _ = carriers(phi)
        return -np.diff(flux) - cells * (p - n + donors) - bound

    phi = np.zeros_like(x)
    for _ in range(400):
        res = residual(phi)
        slope = carriers(phi)[2]
        matrix = np.zeros((3, len(x)))
        matrix[0, 1:] = matrix[2, :-1] = -eps / spacing[1:-1]
        matrix[1] = eps * (1 / spacing[:-1] + 1 / spacing[1:]) - cells * slope
        step = solve_banded((1, 1), matrix, -res)
        if np.max(np.abs(step)) < 1e-7:
            phi = phi + step
            break
        start, scale = abs(res @ step), 1.0
        while residual(phi + scale * step) @ step > 0.5 * start and scale > 1e-4:
            scale /= 2
        phi = phi + scale * step
    else:
        raise AssertionError("Poisson solution did not converge")
    n, p, _ = carriers(phi)
    rho = p - n + donors
    total = np.sum(cells * rho)
    assert abs(total / (-2 * sign * displacement(tilt)) - 1) < 1e-3
    return {"phi": phi, "bend": abs(phi[centre]), "n": n, "p": p,
            "mean": np.sum(cells * np.abs(x) * rho) / total}


# Main comparison at equal bound charge
tilt = np.radians(2.0)
eps, D = permittivity(tilt), displacement(tilt)
hh, tt = solve_poisson(1, tilt), solve_poisson(-1, tilt)
bend_hh = bending_from_pressure(1, tilt)
bend_tt = bending_from_pressure(-1, tilt)
for numeric, formula in ((hh, bend_hh), (tt, bend_tt)):
    assert abs(numeric["bend"] / formula - 1) < 1e-3
    assert abs(numeric["mean"] / (eps * formula / D) - 1) < 2e-3
assert abs(tt["mean"] / hh["mean"] / (bend_tt / bend_hh) - 1) < 3e-3
assert hh["n"][centre] > 10 * donors and tt["n"][centre] < 1e-6 * donors
assert tt["p"][centre] < 1e-6 * donors

# Depletion formulas against the Poisson solution
bend_depletion = D**2 / (2 * eps * donors) + kT
depth = D / donors
debye = np.sqrt(eps * kT / donors)
right = x > 0
edge = np.interp(0.5 * donors, tt["n"][right], x[right])
assert abs(tt["bend"] / bend_depletion - 1) < 1e-3
assert abs(edge - depth) < debye

# Boltzmann limit for HH; also the heavy-mass limit at fixed donor density
pressure = D**2 / (2 * eps)
y_boltz = brentq(lambda y: kT * donors * (np.exp(y) - 1 - y) - pressure, 1e-6, 30)
bend_boltz = kT * y_boltz
peak_boltz = pressure / kT
assert abs(bend_boltz / hh["bend"] - 1) < 0.15

# Weak charge: no asymmetry
weak = np.radians(0.01)
weak_hh, weak_tt = solve_poisson(1, weak), solve_poisson(-1, weak)
weak_linear = (displacement(weak) / permittivity(weak)
               * np.sqrt(permittivity(weak) * kT / donors))
for wall in (weak_hh, weak_tt):
    assert abs(wall["bend"] / weak_linear - 1) < 0.03
weak_ratio = weak_tt["bend"] / weak_hh["bend"]
assert abs(weak_ratio - 1) < 0.05

# Onset of inversion
bend_inv = gap - kT * np.log(Nc * Nv / donors**2)
tilt_inv = brentq(lambda a: displacement(a)
                  - np.sqrt(2 * permittivity(a) * donors * bend_inv), 1e-4, 0.3)
D_inv = displacement(tilt_inv)
onset = solve_poisson(-1, tilt_inv)
onset_ratio = onset["p"][centre] / donors
assert abs(onset_ratio - 1) < 0.03
assert abs(onset["bend"] / bend_inv - 1) < 1e-3

# Beyond onset: donor charge is pinned, holes take the rest
tilt_big = np.radians(4.0)
D_big, eps_big = displacement(tilt_big), permittivity(tilt_big)
big_tt, big_hh = solve_poisson(-1, tilt_big), solve_poisson(1, tilt_big)
assert abs(big_tt["bend"] / bending_from_pressure(-1, tilt_big) - 1) < 1e-3
assert abs(big_hh["bend"] / bending_from_pressure(1, tilt_big) - 1) < 1e-3


def donor_charge(wall):
    return np.sum(cells * (donors - wall["n"])) / 2


hole_charge = np.sum(cells * big_tt["p"]) / 2
donor_growth = donor_charge(big_tt) / donor_charge(onset)
assert abs(donor_growth - 1) < 0.05
assert hole_charge > 0.2 * D_big
hole_layer = np.interp(-donors, -big_tt["p"][right], x[right])

# Sizes of neglected effects
field = D / eps
xs = np.arange(-60.0, 60.05, 0.1)
well = hh["bend"] - np.interp(xs, x, hh["phi"])
hop = hbar2_2m / mass_e / 0.1**2
level = eigh_tridiagonal(well + 2 * hop, -hop * np.ones(len(xs) - 1),
                         select="i", select_range=(0, 0))[0][0]
v_level = -ai_zeros(1)[1][0] * (hbar2_2m / mass_e * field**2)**(1 / 3)
assert 0 < level < v_level
thick_hh = solve_poisson(1, tilt, wall_thickness)
thick_tt = solve_poisson(-1, tilt, wall_thickness)
assert thick_tt["bend"] > 10 * thick_hh["bend"]
refill = donors * hh["mean"] / D
polar_field = field * np.sin(tilt)
polar_change = (eps_polar - 1) * eps0 * polar_field / P0
deep_bend = D_big**2 / (2 * eps_big * donors) + kT
reduced_mass = mass_e * mass_h / (mass_e + mass_h)
tunnel = (4 / 3) * np.sqrt(reduced_mass / hbar2_2m) * gap**1.5 / (D_big / eps_big)
n_intrinsic = np.sqrt(Nc * Nv) * np.exp(-gap / (2 * kT))
fill_time = hole_charge / (n_intrinsic / (2 * lifetime) * D_inv / donors)

print(f"Temperature {temperature:.0f} K, kT = {kT:.5f} eV")
print(f"Polarization P0 = {polarization_uC:.0f} uC/cm2, gap = {gap:.1f} eV")
print(f"Relative permittivity across/along polar axis: {eps_across:.0f}, {eps_polar:.0f}")
print(f"Donor density = {donors*1e21:.2e} cm^-3")
print(f"Masses electron, hole = {mass_e:.1f}, {mass_h:.1f} m_e")
print(f"Band densities Nc, Nv = {Nc*1e21:.3e}, {Nv*1e21:.3e} cm^-3")
print(f"Fermi level minus conduction edge in domain = {eta_n*kT:.4f} eV")
print("--- both walls at tilt 2 degrees ---")
print(f"Relative permittivity along normal = {eps/eps0:.2f}")
print(f"D = {D*to_uC:.3f} uC/cm2, bound charge 2D = {2*D*to_uC:.3f} uC/cm2")
print(f"Field beside wall = {field*10:.4f} MV/cm")
print(f"Required pressure D^2/(2 eps) = {pressure*1e21:.3e} eV/cm3")
print(f"Debye length = {debye:.2f} nm")
print(f"HH bending: balance {bend_hh:.4f} V, Poisson {hh['bend']:.4f} V")
print(f"TT bending: balance {bend_tt:.4f} V, Poisson {tt['bend']:.4f} V")
print(f"TT bending, depletion formula = {bend_depletion:.4f} V")
print(f"HH bending, Boltzmann (heavy-mass) limit = {bend_boltz:.4f} V")
print(f"HH peak electron density = {hh['n'][centre]*1e21:.3e} cm^-3")
print(f"HH peak density estimate D^2/(2 eps kT) = {peak_boltz*1e21:.3e} cm^-3")
print(f"Mean screening distance HH = {hh['mean']:.2f} nm, TT = {tt['mean']:.2f} nm")
print(f"Width ratio TT/HH = {tt['mean']/hh['mean']:.2f}")
print(f"Bending ratio TT/HH = {bend_tt/bend_hh:.2f}")
print(f"TT depletion depth per side D/N_D = {depth:.1f} nm")
print(f"TT distance where n = N_D/2 (Poisson) = {edge:.1f} nm")
print("--- weak wall, tilt 0.01 degrees ---")
print(f"Bending HH, TT = {weak_hh['bend']*1e3:.3f}, {weak_tt['bend']*1e3:.3f} mV")
print(f"Linear formula = {weak_linear*1e3:.3f} mV, ratio TT/HH = {weak_ratio:.4f}")
print("--- onset of hole inversion ---")
print(f"Bending at onset = {bend_inv:.4f} V")
print(f"Tilt at onset = {np.degrees(tilt_inv):.3f} degrees")
print(f"D at onset = {D_inv*to_uC:.3f} uC/cm2, depth = {D_inv/donors:.1f} nm per side")
print(f"Hole density at wall / N_D from Poisson = {onset_ratio:.4f}")
print("--- tilt 4 degrees ---")
print(f"D = {D_big*to_uC:.3f} uC/cm2, field = {D_big/eps_big*10:.3f} MV/cm")
print(f"Bending HH = {big_hh['bend']:.4f} V, TT = {big_tt['bend']:.4f} V")
print(f"TT donor charge per side = {donor_charge(big_tt)*to_uC:.3f} uC/cm2")
print(f"TT hole charge per side = {hole_charge*to_uC:.3f} uC/cm2")
print(f"TT donor charge relative to onset = {donor_growth:.4f}")
print(f"TT distance where p = N_D: {hole_layer:.2f} nm")
print("--- neglected effects (tilt 2 degrees unless stated) ---")
print(f"Lowest electron level above HH well bottom = {level:.4f} eV")
print(f"Same level in unscreened V-shaped well = {v_level:.4f} eV")
print(f"Assumed tanh length of wall = {wall_thickness:.1f} nm")
print(f"Bending with it: HH {thick_hh['bend']:.4f} V, TT {thick_tt['bend']:.4f} V")
print(f"HH donor refilling / screening charge, estimate = {refill:.4f}")
print(f"Field component along polar axis = {polar_field*10:.5f} MV/cm")
print(f"Relative polarization change = {polar_change:.2e}")
print(f"4 degrees, no holes: TT bending = {deep_bend:.2f} V")
print(f"4 degrees, no holes: tunnelling exponent = {tunnel:.0f}")
print(f"Intrinsic density = {n_intrinsic*1e21:.2e} cm^-3")
print(f"Assumed generation lifetime = {lifetime:.1e} s")
print(f"Thermal time to supply holes at 4 degrees = {fill_time:.1e} s")
print("OK")
```

It prints:

```
Temperature 300 K, kT = 0.02585 eV
Polarization P0 = 70 uC/cm2, gap = 4.0 eV
Relative permittivity across/along polar axis: 80, 30
Donor density = 1.00e+18 cm^-3
Masses electron, hole = 1.0, 2.0 m_e
Band densities Nc, Nv = 2.509e+19, 7.098e+19 cm^-3
Fermi level minus conduction edge in domain = -0.0829 eV
--- both walls at tilt 2 degrees ---
Relative permittivity along normal = 79.94
D = 2.443 uC/cm2, bound charge 2D = 4.886 uC/cm2
Field beside wall = 0.3452 MV/cm
Required pressure D^2/(2 eps) = 2.631e+18 eV/cm3
Debye length = 10.69 nm
HH bending: balance 0.1359 V, Poisson 0.1359 V
TT bending: balance 2.6574 V, Poisson 2.6574 V
TT bending, depletion formula = 2.6572 V
HH bending, Boltzmann (heavy-mass) limit = 0.1209 V
HH peak electron density = 7.268e+19 cm^-3
HH peak density estimate D^2/(2 eps kT) = 1.018e+20 cm^-3
Mean screening distance HH = 3.94 nm, TT = 76.99 nm
Width ratio TT/HH = 19.55
Bending ratio TT/HH = 19.55
TT depletion depth per side D/N_D = 152.5 nm
TT distance where n = N_D/2 (Poisson) = 150.7 nm
--- weak wall, tilt 0.01 degrees ---
Bending HH, TT = 1.836, 1.879 mV
Linear formula = 1.844 mV, ratio TT/HH = 1.0236
--- onset of hole inversion ---
Bending at onset = 3.8065 V
Tilt at onset = 2.405 degrees
D at onset = 2.938 uC/cm2, depth = 183.4 nm per side
Hole density at wall / N_D from Poisson = 0.9927
--- tilt 4 degrees ---
D = 4.883 uC/cm2, field = 0.691 MV/cm
Bending HH = 0.1986 V, TT = 3.9633 V
TT donor charge per side = 2.978 uC/cm2
TT hole charge per side = 1.905 uC/cm2
TT donor charge relative to onset = 1.0172
TT distance where p = N_D: 3.32 nm
--- neglected effects (tilt 2 degrees unless stated) ---
Lowest electron level above HH well bottom = 0.0307 eV
Same level in unscreened V-shaped well = 0.0363 eV
Assumed tanh length of wall = 1.0 nm
Bending with it: HH 0.1185 V, TT 2.6335 V
HH donor refilling / screening charge, estimate = 0.0258
Field component along polar axis = 0.01205 MV/cm
Relative polarization change = 4.42e-04
4 degrees, no holes: TT bending = 10.56 V
4 degrees, no holes: tunnelling exponent = 645
Intrinsic density = 1.06e-14 cm^-3
Assumed generation lifetime = 1.0e-09 s
Thermal time to supply holes at 4 degrees = 1.2e+23 s
OK
```
